First-order ellipsometry of ultrathin films: how thickness and permittivity combine

The form of the answer

A film of thickness d and relative permittivity ε_f lies between an ambient ε_a and a substrate ε_s. Ellipsometry measures the ratio ρ = r_p/r_s of the two reflection amplitudes. Most of the answer for d much smaller than the wavelength λ follows before any reflection amplitude is calculated.

The tangential electric field and the normal displacement are continuous at each interface, so to lowest order they keep their substrate values throughout the film. The film then acts in three ways. Its tangential displacement current is proportional to dε_f, the voltage across it to d/ε_f, and its magnetic flux to d. The first-order change of ln ρ must therefore have the form

(d/λ)(a + bε_f + c/ε_f),

where a, b and c do not depend on the film.

Two special films fix the ratios of these constants. If ε_f = ε_s, the substrate has only been made thicker and ρ does not change. If ε_f = ε_a, the reflecting surface has moved by d; both amplitudes gain the same phase, which cancels in ρ. The bracket times ε_f is a quadratic in ε_f with zeros at ε_a and ε_s, so the film can enter only through

J = d (ε_f − ε_a)(ε_s − ε_f)/ε_f. (1)

What remains is a factor C that depends on angle, wavelength and the two outer media. Dimensions make it proportional to 1/λ, and it must vanish at normal incidence, where s and p polarization are equivalent.

Setting and conventions

The media are flat, local and nonmagnetic. The ambient is transparent, and the film is uniform and isotropic unless stated otherwise. Fields vary as exp(−iωt), so absorption means Im ε > 0. The angle of incidence is φ, with 0 < φ < 90°. Write

k₀ = 2π/λ, K² = ε_a sin²φ, q_j² = ε_j − K², Z_j = q_j/ε_j.

The z axis points into the sample, the film fills 0 < z < d, and all fields vary along the surface as exp(ik₀Kx). The amplitude r_s refers to the electric field and r_p to the magnetic field. The ellipsometric angles are defined by

ρ = tanΨ exp(−iΔ).

With these signs a bare transparent substrate has Δ = 180° at normal incidence.

Theorem

Let ρ₀ belong to the bare substrate, with ε_s ≠ ε_a and ε_s cos²φ ≠ ε_a sin²φ. Then, to first order in d/λ,

ln(ρ/ρ₀) = iCJ, (2)

C = (4π/λ) √ε_a cosφ sin²φ ε_s / [(ε_s − ε_a)(ε_s cos²φ − ε_a sin²φ)]. (3)

If ε_f and ε_s are real and the substrate carries a propagating wave (ε_s > K²), then Ψ is unchanged at this order and Δ changes by −CJ. At this order, data at one wavelength and in one ambient then give the single number J, whatever the number of angles, and d and ε_f cannot be separated.

Lemma 1 (admittances)

For s polarization the field is E = E_y. Maxwell's equations give H_x = −E′/(iωμ₀) and H_z = k₀KE/(ωμ₀), where the prime means d/dz. Inserting both in the y component of curl H = −iωε₀εE gives

E″ = −k₀²(ε − K²)E = −k₀²q²E.

For p polarization the field is H = H_y, with E_x = H′/(iωε₀ε) and E_z = −k₀KH/(ωε₀ε). The y component of curl E = iωμ₀H gives

(H′/ε)′ = −k₀²(1 − K²/ε)H = −k₀²(q²/ε)H.

The tangential fields are continuous, and therefore so are their ratios, both called admittances here although Z is strictly an impedance:

Y = E′/(ik₀E), Z = H′/(ik₀εH).

Differentiating each quotient gives Y′ = ik₀(q² − Y²) and Z′ = ik₀(q²/ε − εZ²). Both have the form

y′ = ik₀(u − vy²), (4)

with y = Y, u = q², v = 1 for s, and y = Z, u = q²/ε, v = ε for p.

The substrate holds only the wave travelling away from the film, so there y = y_s, which is q_s for s and Z_s for p. In the ambient the field is exp(ik₀q_a z) + r exp(−ik₀q_a z). Its admittance at z = 0 is y_a(1 − r)/(1 + r), with y_a = q_a for s and Z_a for p. If F is the admittance at the top of the film, continuity gives

r = (y_a − F)/(y_a + F). (5)

Lemma 2 (expansion of one amplitude)

Define w_s = u − vy_s², w_a = u − vy_a² and D = y_a² − y_s², with u and v taken in the film. Then

ln(r/r₀) = 2ik₀d y_a w_s/D + 2k₀²d² y_a y_s w_s w_a/D² + O(d³). (6)

Proof. Adding a slice at the top of the film moves its surface towards smaller z, so (4) gives

dF/dd = −ik₀(u − vF²), F(0) = y_s.

A second derivative gives

d²F/dd² = 2ik₀vF dF/dd = 2k₀²vF(u − vF²).

At d = 0 the bracket is w_s, hence

F = y_s − ik₀d w_s + k₀²d² v y_s w_s + O(d³).

From (5), ln r = ln(y_a − F) − ln(y_a + F). At F = y_s its first derivative with respect to F is −2y_a/D and its second is −4y_a y_s/D². The first-order term of (6) is (−ik₀d w_s)(−2y_a/D). The second-order term is

k₀²d² v y_s w_s(−2y_a/D) + ½(−k₀²d² w_s²)(−4y_a y_s/D²)
= 2k₀²d² y_a y_s w_s(w_s − vD)/D².

Since w_s − vD = u − vy_s² − vy_a² + vy_s² = w_a, this is (6). ∎

Proof of the theorem

For s polarization w_s = q_f² − q_s² = ε_f − ε_s and D = ε_a − ε_s. The first-order change is

δln r_s = 2ik₀d q_a(ε_s − ε_f)/(ε_s − ε_a). (7)

For p polarization w_s = 1 − K²/ε_f − ε_f(ε_s − K²)/ε_s². The denominator is

D = 1/ε_a − 1/ε_s − K²(1/ε_a² − 1/ε_s²)
= (ε_s − ε_a)B/(ε_a²ε_s²), B = ε_aε_s − K²(ε_s + ε_a).

With y_a = q_a/ε_a, the p change becomes

δln r_p = 2ik₀d q_a ε_a[ε_s²(1 − K²/ε_f) − ε_f(ε_s − K²)]/[(ε_s − ε_a)B]. (8)

Subtracting (7) over the common denominator gives

δln ρ = 2ik₀d q_a N/[(ε_s − ε_a)B],

N = ε_a[ε_s² − ε_s²K²/ε_f − ε_fε_s + ε_fK²] − (ε_s − ε_f)[ε_aε_s − K²(ε_s + ε_a)].

The terms without K² are ε_aε_s² − ε_aε_fε_s − (ε_s − ε_f)ε_aε_s, which is zero. The coefficient of K² is

−ε_aε_s²/ε_f + ε_aε_f + (ε_s − ε_f)(ε_s + ε_a)
= −ε_aε_s²/ε_f + ε_s² + ε_aε_s − ε_fε_s
= ε_s(ε_s + ε_a − ε_f − ε_aε_s/ε_f)
= ε_s(ε_f − ε_a)(ε_s − ε_f)/ε_f.

In the second line the two terms ±ε_aε_f have cancelled. Thus dN = K²ε_sJ. Finally q_a = √ε_a cosφ, K² = ε_a sin²φ and

B = ε_a[ε_s − (ε_s + ε_a)sin²φ] = ε_a(ε_s cos²φ − ε_a sin²φ).

One factor ε_a cancels, 2k₀ = 4π/λ, and (2) and (3) follow. Since ln ρ = ln tanΨ − iΔ, the observable changes are

δΔ = −Re(CJ), δln tanΨ = −Im(CJ). (9)

For real C and J the second vanishes. A change of angle alters C but not J, which proves the statement about separation. ∎

Remark 1 (where the expansion fails)

The phase acquired across the film must be small, and so must the changes (7) and (8). The second condition is the stricter one near the Brewster angle, tanφ = √(ε_s/ε_a). There the bare r_p of a transparent substrate goes through zero, C diverges, and a logarithmic expansion about r_p = 0 has no meaning. Near grazing incidence the factor q_a by itself makes (7) and (8) small, so their smallness is not sufficient. There the ratio of the second term in (6) to the first, of magnitude k₀d|y_s w_a/D|, must also be small for both polarizations. A film can be much thinner than λ and still lie outside the linear regime.

Lemma 3 (parity for transparent media)

If ε_f and ε_s are real and ε_s > K², the change of Δ contains only odd powers of d, and that of ln tanΨ only even powers.

Proof. Continue F(d) to negative d through its differential equation, and let G(d) be the complex conjugate of F(−d). The reversal of d and the conjugation of i each change a sign, so G obeys the same equation as F. Both start from the real value y_s, hence G = F. As y_a is real, r(−d) is the conjugate of r(d) for each polarization. The real part of ln(ρ/ρ₀) is therefore even in d and the imaginary part odd. ∎

For these transparent media and J ≠ 0, the linear formula for Δ thus has a relative error of order d², while the change of ln tanΨ starts at order d². Its leading term is the p expression minus the s expression in (6):

δln tanΨ = 2k₀²d²{Z_aZ_s(q_f²/ε_f − ε_fZ_s²)(q_f²/ε_f − ε_fZ_a²)/(Z_a² − Z_s²)² − q_aq_s(ε_f − ε_s)(ε_f − ε_a)/(ε_s − ε_a)²}. (10)

This is a different function of d and ε_f from J. For transparent media and a fixed ambient it is the first term that can separate the two.

Corollary 1 (the trade-off)

Write J = d g with g = ε_s + ε_a − ε_f − ε_aε_s/ε_f. For real media, keeping J fixed requires dln d = −dln g. Since ε_f dg/dε_f = −(ε_f² − ε_aε_s)/ε_f,

dln d/dln ε_f = (ε_f² − ε_aε_s)/[(ε_f − ε_a)(ε_s − ε_f)]. (11)

Take ε_a < ε_f < ε_s. Below √(ε_aε_s) the slope is negative: too large an assumed permittivity gives too small a thickness. Above it the sign reverses. At

ε_f = √(ε_aε_s)

the slope vanishes and g has its maximum, because d²g/dε_f² = −2ε_aε_s/ε_f³ is negative. There thickness is insensitive to a small permittivity error, and for the same reason the measurement says almost nothing about permittivity.

The function g is also unchanged when ε_f is replaced by ε_aε_s/ε_f. Two films of equal thickness whose permittivities have the product ε_aε_s are therefore indistinguishable at first order.

Two limits show how the combination changes character. For a dilute film, with ε_f − ε_a small compared with both ε_a and ε_s − ε_a,

J ≈ d(ε_f − ε_a)(ε_s − ε_a)/ε_a,

and the measured quantity is the product of thickness and excess permittivity. For a substrate with |ε_s| much larger than both ε_f and ε_a,

J ≈ dε_s(1 − ε_a/ε_f).

The permittivity dependence then saturates as ε_f grows, within the range ε_f ≪ |ε_s|.

Corollary 2 (an absorbing substrate lifts the degeneracy)

Let ε_f be real and different from ε_a, and let ε_s be complex. Then J = A(ε_s − ε_f) with the real number A = d(1 − ε_a/ε_f). Its imaginary and real parts give

A = Im J/Im ε_s, ε_f = Re ε_s − Im ε_s Re J/Im J, (12)

and then d = A/(1 − ε_a/ε_f). At first order, d and a real ε_f are thus inseparable in one ambient when ε_s is real, but not for every thin film. Since (12) neglects higher orders in d, it is accurate only for sufficiently thin films, even on a strongly absorbing substrate. When Im ε_s is small, ε_f also depends on a small Im J. Modest errors in Ψ then spoil the separation, and so do the neglected higher orders in d. For the 2 nm hafnium dioxide film on silicon treated below, these exceed the first-order change of Ψ, and (12) fails even with perfect data. If the film also absorbs, one complex J must supply three real unknowns, and the problem is again underdetermined.

Corollary 3 (graded and uniaxial films)

To first order the slices of a graded film add, each with the substrate value of y, so that

J = ∫ (ε − ε_a)(ε_s − ε)/ε dz. (13)

For a uniaxial film with its axis along the normal, the tangential component ε_x multiplies E_x and E_y, and ε_z divides the normal displacement. In the p equation u becomes 1 − K²/ε_z and v becomes ε_x; in the s equation u becomes ε_x − K². Following these replacements through N gives

J = d(ε_s + ε_a − ε_x − ε_aε_s/ε_z). (14)

Worked example: two films on silicon

Take air, λ = 632.8 nm (1.959 eV) and φ = 70°. Set the silicon index to 3.88 + 0.02i in the model, so that ε_s = 15.054 + 0.155i. The films are 2 nm of hafnium dioxide with ε_f = 4.2 and 2 nm of silicon dioxide with ε_f = 2.13. These numbers are model inputs, chosen to resemble the materials only roughly; the further digits below serve to compare calculations within the model.

For hafnium dioxide the combination is

J = 2 × 3.2 × (10.854 + 0.155i)/4.2 = 16.54 + 0.236i nm.

Equation (3) gives C = 0.007314 − 0.000157i rad/nm. The real part of CJ is 0.1210 rad, so Δ should fall by 6.93°. For comparison, the full reflection was computed from the interface amplitudes and the sum of multiple reflections in the film, without expansion in d. It gives a fall of 6.92°.

The first-order change of Ψ is much smaller. The imaginary part of CJ is

0.007314 × 0.236 − 0.000157 × 16.54 ≈ −0.0009,

where the two contributions of substrate absorption partly cancel. With Ψ = 10.558° for bare silicon, δΨ = ½ sin2Ψ δln tanΨ is about 0.009°. The full change is 0.048°, so most of it comes from higher orders in d.

To see the trade-off, keep the computed Δ of each 2 nm film, assume a wrong permittivity, and solve numerically for the thickness that restores Δ in the full one-film model:

HfO₂, assumed 3.0: 2.060 nm
HfO₂, assumed 3.6: 2.000 nm
HfO₂, assumed 4.8: 2.037 nm
HfO₂, assumed 5.4: 2.101 nm
SiO₂, assumed 1.9: 2.201 nm
SiO₂, assumed 2.4: 1.857 nm

The contrast follows from (11). The stationary permittivity is √15.054 = 3.88, close to the hafnium dioxide value, where the slope is only 0.074. For silicon dioxide it is −0.72: a 1 % increase in assumed permittivity lowers the fitted thickness by about 0.7 %.

The equal-J partner of 4.2 is 15.054/4.2 = 3.584. Two 2 nm films with these permittivities differ by 0.003° in Δ and 0.005° in Ψ.

At 70°, Ψ offers little help in practice. At fixed Δ it changes by about 0.009° per unit of hafnium dioxide permittivity. Over the assumed range 3.0 to 5.4, the full model's Ψ changes by only 0.022°. An error of 0.02° in the angle of incidence produces a larger Ψ discrepancy, 0.033°, while moving the fitted thickness by only 0.008 nm.

The linear formula degrades slowly at 70°. For 10 nm of hafnium dioxide it predicts a Δ shift of −34.7° against the full −33.1°, an excess of 5 % relative to the full value. At 75°, close to the Brewster angle of 75.55°, it already fails for 2 nm: −63.5° against −45.3°.

Reading the result for a gate stack

The permittivity here is the optical one. The static permittivity of hafnium dioxide, which sets gate capacitance, is several times larger and cannot be read from J.

The one-film assumption also fails if a thin oxide lies between the high-permittivity film and the silicon. By (13) its contribution adds. An oxide of 0.7 nm has the same J as 0.7 × 6.857/8.270 = 0.58 nm of hafnium dioxide, where the two numbers are Re J/d for the two materials. A one-film fit then reports 2.58 nm instead of 2 nm, an excess of 29 % relative to the true high-permittivity layer. The Ψ mismatch of that fit is only 0.003°, so Ψ gives almost no warning.

Smaller disturbances can be sized in the same way:

- An adsorbed carbon layer of 0.2 nm with permittivity 2.2 raises the fitted thickness to 2.17 nm.
- A normal permittivity 5 % below the tangential one lowers it to 1.95 nm.
- A silicon permittivity 0.2 % larger than assumed moves it by only 0.003 nm, but changes the Ψ mismatch by 0.028°.

Leaving out silicon absorption matters more than its small imaginary permittivity suggests. Bare silicon has Δ = 179.19° in this model, whereas a transparent substrate below the Brewster angle has 180°. The missing 0.81° is read as film, at 3.47° per nanometre, and the fitted thickness becomes 2.23 nm. A smaller error acts in proportion: if the silicon has an extinction coefficient of 0.015 while the model uses 0.02, the fitted thickness becomes 1.94 nm. Measuring Δ relative to the bare substrate at the same angle removes this offset, provided the reference is really bare. Silicon in air carries a native oxide, and 1 nm of oxide present on the reference alone lowers the fitted thickness to 1.17 nm.

Within this model, a single-wavelength measurement on silicon at 70° therefore fixes the hafnium dioxide thickness well if the interlayer, the surface contamination and the silicon absorption are known separately. It does not determine the film's permittivity at a useful accuracy from absolute Ψ and Δ. Referred to a truly bare substrate, the 0.02° angle error and the 0.2 % silicon error each shift the fitted permittivity by only about 0.003. What remains is an uncertainty of about 0.11 in permittivity for each 0.001° of noise in Ψ, together with the Ψ mismatch of any unknown interlayer or contamination. For silicon dioxide, the permittivity must be supplied before J can be turned into a reliable thickness.
